# Relativistic exchange in gold: large core shifts, small valence shifts: a program that tests the result

```python
"""Relativistic local exchange in the gold atom (Hartree atomic units).

Result under test: with beta = k_F/c, k_F = (3 pi^2 n)^(1/3) and
eta = sqrt(1 + beta^2), relativity multiplies the local exchange energy by
  Phi = 1 - (3/2) [(beta eta - arsinh beta)/beta^2]^2
and the exchange potential by
  psi = -1/2 + (3/2) arsinh(beta)/(beta eta).
The direct shift of a level is the average of (c beta/pi)(1 - psi) over its
orbital density; it is large in the core and small in the valence shell.
n: electron density, c: speed of light, kappa: Dirac angular quantum number.
All atomic runs use Dirac kinetic energy; only the exchange factor is switched.
"""
import numpy as np
from scipy.constants import physical_constants, fine_structure
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import erf

c = 1.0 / fine_structure
bohr = physical_constants["Bohr radius"][0]
hartree_ev = physical_constants["Hartree energy in eV"][0]
pi = np.pi


def energy_factor(b):
    return 1 - 1.5 * ((b * np.sqrt(1 + b*b) - np.arcsinh(b)) / b**2)**2


def potential_factor(b):
    return -0.5 + 1.5 * np.arcsinh(b) / (b * np.sqrt(1 + b*b))


# ---- Spin sum of charge minus current coupling from explicit spinors (m=c=1)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
alpha = [np.kron(np.array([[0, 1], [1, 0]]), s) for s in pauli]
mass_matrix = np.diag([1.0, 1.0, -1.0, -1.0])


def positive_spinors(p):
    h = mass_matrix + sum(p[i] * alpha[i] for i in range(3))
    return np.linalg.eigh(h)[1][:, 2:]


rng = np.random.default_rng(3)
for _ in range(5):
    p, q = rng.normal(size=3), rng.normal(size=3)
    up, uq = positive_spinors(p), positive_spinors(q)
    coupling = np.sum(abs(up.conj().T @ uq)**2)
    coupling -= sum(np.sum(abs(up.conj().T @ a @ uq)**2) for a in alpha)
    ep, eq = np.sqrt(1 + p @ p), np.sqrt(1 + q @ q)
    assert abs(coupling - (4 - 2 * (ep*eq - p @ q)) / (ep*eq)) < 1e-10


# ---- Exchange of the uniform gas by quadrature over two Fermi spheres
def quadrature_factor(beta):
    g, wg = np.polynomial.legendre.leggauss(40)
    g, wg = (g + 1) / 2, wg / 2
    p = beta * g[:, None, None]
    t = g[None, :, None]**3              # q = p (1 - t), with q < p
    y = g[None, None, :]
    span = np.log1p(2 / t**2)
    s = t**2 * np.expm1(y * span)        # s = 1 - cos(angle)
    q = p * (1 - t)
    ep, eq = np.sqrt(1 + p*p), np.sqrt(1 + q*q)
    photon = (p*t)**2 * (1 - ((p + q) / (ep + eq))**2) + 2*p*q*s
    spin_sum = (4 - 2 * (ep*eq - p*q*(1 - s))) / (ep*eq)
    measure = (8*pi**2 * p**2 * q**2 * 2 * beta * p
               * 3 * g[None, :, None]**2 * (t**2 + s) * span)
    weights = wg[:, None, None] * wg[None, :, None] * wg[None, None, :]
    total = np.sum(weights * measure * spin_sum / photon)
    energy = -0.5 * 4*pi / (2*pi)**6 * total
    return energy / (-beta**4 / (4*pi**3))


factor_rows = []
for b in (0.1, 0.5, 1.0, 3.0):
    numeric = quadrature_factor(b)
    assert abs(numeric - energy_factor(b)) < 1e-4
    step = 1e-4 * b
    slope = ((b + step)**4 * energy_factor(b + step)
             - (b - step)**4 * energy_factor(b - step)) / (2 * step)
    assert abs(slope / (4 * b**3) - potential_factor(b)) < 1e-6
    factor_rows.append((b, numeric, energy_factor(b), potential_factor(b)))
b = 0.02
small_n = (b * c)**3 / (3 * pi**2)
contact = 3 * pi * small_n / c**2
assert abs(c*b/pi * (1 - potential_factor(b)) / contact - 1) < 1e-3
assert abs((1 - energy_factor(b)) / (2*b*b/3) - 1) < 1e-3
beta_zero = brentq(potential_factor, 1, 5)

# ---- Radial grid and kinetically balanced Gaussian basis
Z, mass_number = 79, 197
rms_radius = np.sqrt(0.6) * 1.2e-15 * mass_number**(1/3) / bohr
x = np.linspace(np.log(1e-7), np.log(50.0), 900)
r = np.exp(x)
w = r * (x[1] - x[0])
root_w = np.sqrt(w)
nuclear_shape = erf(np.sqrt(1.5) * r / rms_radius)
v_nuc = -Z * nuclear_shape / r

basis_size = {-1: 36, 1: 36, -2: 30, 2: 30, -3: 26, 3: 26, -4: 24}
shells = {-1: [2, 2, 2, 2, 2, 1], 1: [2]*4, -2: [4]*4,
          2: [4]*3, -3: [6]*3, 3: [6], -4: [8]}
assert sum(map(sum, shells.values())) == Z
basis = {}
for kappa, size in basis_size.items():
    l = kappa if kappa > 0 else -kappa - 1
    z = 0.01 * 2.0**np.arange(size)
    large = r[:, None]**(l + 1) * np.exp(-z * r[:, None]**2)
    large /= np.sqrt(np.sum(w[:, None] * large**2, axis=0))
    small = ((l + 1 + kappa) / r[:, None] - 2 * z * r[:, None]) * large
    q_large, r_large = np.linalg.qr(root_w[:, None] * large)
    q_small, r_small = np.linalg.qr(root_w[:, None] * small)
    momentum = np.linalg.solve(r_large.T, r_small.T).T
    basis[kappa] = (q_large, q_small, momentum)


def dirac_levels(kappa, v, count):
    """Lowest electron levels and their radial densities P^2 + Q^2."""
    ql, qs, mom = basis[kappa]
    size = ql.shape[1]
    h = np.block([[ql.T @ (v[:, None] * ql), c * mom.T],
                  [c * mom, qs.T @ (v[:, None] * qs) - 2*c*c*np.eye(size)]])
    e, vec = np.linalg.eigh(h)
    vec = vec[:, size:size + count]
    dens = (ql @ vec[:size])**2 + (qs @ vec[size:])**2
    return e[size:size + count], dens / w[:, None]


# Point-nucleus levels; the s orbital is singular at the origin, which
# Gaussians resolve only down to a finite distance, hence its looser bound.
for kappa, n_main, tol in ((-1, 1, 5e-4), (-2, 2, 1e-5), (-3, 3, 1e-5)):
    gamma = np.sqrt(kappa**2 - (Z/c)**2)
    ratio = (Z/c) / (n_main - abs(kappa) + gamma)
    exact = c*c * (1 / np.sqrt(1 + ratio**2) - 1)
    found = dirac_levels(kappa, -Z / r, 1)[0][0]
    assert abs(found / exact - 1) < tol, (kappa, found, exact)


def hartree_potential(dens):
    inner = CubicSpline(x, dens * r).antiderivative()(x)
    outer = CubicSpline(x, dens).antiderivative()(x)
    return inner / r + outer[-1] - outer


hydrogen = hartree_potential(4 * r**2 * np.exp(-2*r))
assert np.max(abs(hydrogen - (-np.expm1(-2*r)/r - np.exp(-2*r)))) < 1e-5


def fermi_momentum(dens):
    return (3*pi**2 * np.maximum(dens / (4*pi*r*r), 1e-30))**(1/3)


def exchange(dens, weight):
    """Energy and potential; weight(r) switches the relativistic part."""
    k = fermi_momentum(dens)
    e = -k**4 / (4*pi**3) * (1 + weight * (energy_factor(k/c) - 1))
    v = -k / pi * (1 + weight * (potential_factor(k/c) - 1))
    return np.sum(w * 4*pi*r*r * e), v


def solve_atom(occ_6s, weight, start):
    u = start.copy()                     # r times electronic potential
    tried, residuals = [], []
    for iteration in range(200):
        v = v_nuc + u / r
        dens, band, eps, orb = np.zeros_like(r), 0.0, {}, {}
        for kappa, occ in shells.items():
            l = kappa if kappa > 0 else -kappa - 1
            e, d = dirac_levels(kappa, v, len(occ))
            for j, f in enumerate(occ):
                name = f"{l+1+j}{'spdf'[l]}{2*abs(kappa)-1}/2"
                f = occ_6s if name == "6s1/2" else f
                eps[name], orb[name] = e[j], d[:, j]
                dens += f * d[:, j]
                band += f * e[j]
        vh = hartree_potential(dens)
        ex, vx = exchange(dens, weight)
        res = r * (vh + vx) - u
        if np.max(abs(res)) < 2e-7:
            energy = band + np.sum(w * dens * (v_nuc + vh/2 - v)) + ex
            return dict(E=energy, eps=eps, orb=orb, dens=dens, u=u, v=v)
        tried = (tried + [u])[-7:]
        residuals = (residuals + [res])[-7:]
        new = u + 0.3 * res
        if iteration >= 5:
            du = np.diff(np.array(tried), axis=0).T
            df = np.diff(np.array(residuals), axis=0).T
            mix = np.linalg.lstsq(df, res, rcond=1e-12)[0]
            new = new - (du + 0.3 * df) @ mix
        u = new
    raise RuntimeError("self-consistency not reached")


screen = 1 / (1 + 0.6 * r * Z**(1/3) / 0.8853)**2
guess = Z * nuclear_shape - (1 + (Z - 1) * screen)
plain = solve_atom(1, 0.0, guess)
corrected = solve_atom(1, 1.0, plain["u"])
half = solve_atom(0.5, 0.0, plain["u"])
ion_plain = solve_atom(0, 0.0, half["u"])
ion_corrected = solve_atom(0, 1.0, ion_plain["u"])
cut = 0.3
outside = solve_atom(1, (r > cut).astype(float), plain["u"])

# ---- Total energy: first-order estimate against the self-consistent shift
dens = plain["dens"]
density = dens / (4*pi*r*r)
beta = fermi_momentum(dens) / c
shift_total = corrected["E"] - plain["E"]
e_plain, v_plain = exchange(dens, 0.0)
e_rel, v_rel = exchange(dens, 1.0)
first_order = e_rel - e_plain
assert first_order > 0 and abs(shift_total / first_order - 1) < 0.02
weak_total = 1.5*pi/c**2 * np.sum(w * 4*pi*r*r * density**2)

# ---- Ionization: half-occupied level against total-energy difference
ip_plain = ion_plain["E"] - plain["E"]
ip_corrected = ion_corrected["E"] - corrected["E"]
assert abs(ip_plain + half["eps"]["6s1/2"]) < 5e-3
assert abs(ip_corrected - ip_plain) < 1e-3 * shift_total

# ---- Level shifts: direct part, screening part, self-consistent result
delta_v = v_rel - v_plain
names = ["1s1/2", "2s1/2", "2p1/2", "2p3/2", "3s1/2", "3d5/2",
         "4s1/2", "4f7/2", "5s1/2", "5p3/2", "5d5/2", "6s1/2"]
table = {}
for name in names:
    rho = plain["orb"][name]
    direct = np.sum(w * rho * delta_v)
    response = np.sum(w * rho * (corrected["v"] - plain["v"])) - direct
    actual = corrected["eps"][name] - plain["eps"][name]
    # The remainder is of second order in the change of potential.
    bound = 0.05 * (abs(direct) + abs(response)) + 1e-5
    assert abs(actual - direct - response) < bound, name
    table[name] = (np.sum(w*rho*beta), c/pi*np.sum(w*rho*beta**3),
                   direct, response, actual)
assert abs(table["1s1/2"][4]) > 500 * abs(table["6s1/2"][4])
assert abs(table["1s1/2"][4]) > 500 * abs(table["5d5/2"][4])


def share_inside(f, radius):
    total = CubicSpline(x, f * r).antiderivative()
    return float(total(np.log(radius)) / total(x[-1]))


valence = plain["orb"]["6s1/2"]
norm_inside = share_inside(valence, cut)
direct_inside = share_inside(valence * delta_v, cut)
assert norm_inside < 0.05 and direct_inside > 0.7
outer_shift = outside["eps"]["6s1/2"] - plain["eps"]["6s1/2"]
scale = abs(table["6s1/2"][2]) + abs(table["6s1/2"][3])
assert abs(outer_shift) < 0.5 * scale
k = beta * c
energy_density = k**4/(4*pi**3) * (1 - energy_factor(beta)) * 4*pi*r*r
core_radius = 0.05
core_share = share_inside(energy_density, core_radius)
core_electrons = Z * share_inside(dens, core_radius)

print(f"speed of light c = {c:.6f} a.u.")
print(f"Au: Z = {Z}, A = {mass_number}, rms radius = {rms_radius:.4e} bohr")
print("beta | Phi quadrature | Phi formula | psi")
for row in factor_rows:
    print("%.1f | %.6f | %.6f | %.6f" % row)
print(f"psi changes sign at beta = {beta_zero:.4f}")
print("r (bohr) | n (bohr^-3) | beta | psi | delta v_x (Ha)")
for radius in (1e-5, 0.003, 0.0127, 0.05, 0.2, 1.0, 3.0):
    values = [np.exp(np.interp(np.log(radius), x, np.log(density)))]
    b = (3*pi**2 * values[0])**(1/3) / c
    ps = potential_factor(b)
    print(f"{radius:g} | {values[0]:.4g} | {b:.5f} | {ps:.5f}"
          f" | {c*b/pi*(1-ps):.4g}")
print("level | energy (Ha) | mean beta | c<beta^3>/pi (Ha)")
for name in names:
    print(f"{name} | {plain['eps'][name]:.5f} | {table[name][0]:.5f}"
          f" | {table[name][1]:.6f}")
print("level | direct | screening | full shift (Ha) | shift/|energy| (%)")
for name in names:
    d, s, a = table[name][2:]
    print(f"{name} | {d:.6f} | {s:.6f} | {a:.6f}"
          f" | {100*a/abs(plain['eps'][name]):.4f}")
print(f"total energy, plain exchange = {plain['E']:.4f} Ha")
print(f"total energy, corrected = {corrected['E']:.4f} Ha")
print(f"total shift = {shift_total:.4f} Ha = {shift_total*hartree_ev:.2f} eV")
print(f"first-order total shift = {first_order:.4f} Ha")
print(f"weak-beta total shift = {weak_total:.4f} Ha")
print(f"plain exchange energy = {e_plain:.4f} Ha")
print(f"share of shift inside {core_radius} bohr = {100*core_share:.2f} %")
print(f"electrons inside {core_radius} bohr = {core_electrons:.3f}")
print(f"6s norm inside {cut} bohr = {100*norm_inside:.4f} %")
print(f"6s direct shift from inside {cut} bohr = {100*direct_inside:.2f} %")
print(f"6s shift, correction only outside {cut} bohr = {outer_shift:.7f} Ha")
print(f"ionization energy, plain = {ip_plain:.6f} Ha")
print(f"ionization energy, corrected = {ip_corrected:.6f} Ha")
print(f"ionization shift = {ip_corrected-ip_plain:.6f} Ha"
      f" = {(ip_corrected-ip_plain)*hartree_ev:.5f} eV")
print(f"minus half-occupied 6s level = {-half['eps']['6s1/2']:.6f} Ha")
print("every check passed")
```

Running it gives:

```
speed of light c = 137.035999 a.u.
Au: Z = 79, A = 197, rms radius = 1.0221e-04 bohr
beta | Phi quadrature | Phi formula | psi
0.1 | 0.993373 | 0.993373 | 0.990079
0.5 | 0.854713 | 0.854713 | 0.791227
1.0 | 0.574122 | 0.574122 | 0.434838
3.0 | -0.088966 | -0.088966 | -0.212478
psi changes sign at beta = 1.9460
r (bohr) | n (bohr^-3) | beta | psi | delta v_x (Ha)
1e-05 | 2.182e+06 | 2.92795 | -0.20272 | 153.6
0.003 | 4.129e+05 | 1.68113 | 0.08898 | 66.81
0.0127 | 5.613e+04 | 0.86439 | 0.52686 | 17.84
0.05 | 4666 | 0.37723 | 0.87214 | 2.104
0.2 | 204.4 | 0.13299 | 0.98256 | 0.1012
1 | 1.578 | 0.02628 | 0.99931 | 0.0007915
3 | 0.01047 | 0.00494 | 0.99998 | 5.256e-06
level | energy (Ha) | mean beta | c<beta^3>/pi (Ha)
1s1/2 | -2959.90140 | 0.85289 | 42.437463
2s1/2 | -521.86058 | 0.34998 | 6.018289
2p1/2 | -500.75177 | 0.37990 | 3.927523
2p3/2 | -433.37408 | 0.33890 | 2.410927
3s1/2 | -123.10222 | 0.17486 | 1.368865
3d5/2 | -79.50142 | 0.17094 | 0.304758
4s1/2 | -26.64696 | 0.09099 | 0.348452
4f7/2 | -2.87179 | 0.07017 | 0.025631
5s1/2 | -3.93509 | 0.03680 | 0.069296
5p3/2 | -1.99355 | 0.03055 | 0.021619
5d5/2 | -0.19494 | 0.01936 | 0.005043
6s1/2 | -0.18606 | 0.00812 | 0.005553
level | direct | screening | full shift (Ha) | shift/|energy| (%)
1s1/2 | 19.939362 | -1.018568 | 18.875695 | 0.6377
2s1/2 | 3.186569 | -0.420521 | 2.758876 | 0.5287
2p1/2 | 2.909979 | -0.482344 | 2.418146 | 0.4829
2p3/2 | 2.007486 | -0.424642 | 1.578831 | 0.3643
3s1/2 | 0.742224 | -0.165798 | 0.575243 | 0.4673
3d5/2 | 0.290031 | -0.165219 | 0.124535 | 0.1566
4s1/2 | 0.189980 | -0.059991 | 0.129779 | 0.4870
4f7/2 | 0.025313 | -0.038537 | -0.013227 | -0.4606
5s1/2 | 0.037501 | -0.015991 | 0.021482 | 0.5459
5p3/2 | 0.018079 | -0.011908 | 0.006163 | 0.3091
5d5/2 | 0.004792 | -0.005667 | -0.000876 | -0.4492
6s1/2 | 0.002999 | -0.001495 | 0.001500 | 0.8062
total energy, plain exchange = -19025.0572 Ha
total energy, corrected = -18986.1608 Ha
total shift = 38.8964 Ha = 1058.43 eV
first-order total shift = 39.0596 Ha
weak-beta total shift = 63.6475 Ha
plain exchange energy = -346.4294 Ha
share of shift inside 0.05 bohr = 86.21 %
electrons inside 0.05 bohr = 5.477
6s norm inside 0.3 bohr = 0.3001 %
6s direct shift from inside 0.3 bohr = 93.68 %
6s shift, correction only outside 0.3 bohr = -0.0000357 Ha
ionization energy, plain = 0.319675 Ha
ionization energy, corrected = 0.317797 Ha
ionization shift = -0.001878 Ha = -0.05110 eV
minus half-occupied 6s level = 0.318293 Ha
every check passed
```
